Reservoirs and the energy of a distant oxygen vacancy–interstitial pair

**Q:** I am told that an oxygen vacancy in a gate oxide costs half an electronvolt. Someone else says five. Both blame the annealing gas and the Fermi level. Is a formation energy a property of the oxide at all?

**A:** Not of the oxide alone. Making a vacancy sends an oxygen atom somewhere, and charging it sends electrons somewhere. The formation energy counts the energy change of the crystal and of those destinations, called reservoirs.

Let E(bulk) be the energy of a large perfect cell, and E(X) that of the same cell with defect X in a stated charge state. Both are taken in the limit of an isolated defect, so spurious interactions between periodic copies have been removed. Let μ be the energy of one neutral oxygen atom in its reservoir. An electron in its reservoir has energy E_v + E_F, where E_v is the valence band top and E_F is the Fermi level measured from it. All energies are in eV.

If n oxygen atoms are added to the crystal, the oxygen reservoir loses nμ. If the defect has charge qe, with e > 0, the crystal has given up q electrons, and the electron reservoir gains q(E_v + E_F). Hence

E_f(X) = E(X) − E(bulk) − nμ + q(E_v + E_F).

**Q:** Apply that to a vacancy of charge +2e. I want to see where the signs come from.

**A:** Take out one neutral oxygen atom, so n = −1. The reservoir gains μ, because −nμ = +μ. The vacancy is still neutral at this point. Now take out two electrons and put them in the electron reservoir, so q = +2. Therefore

E_f(V²⁺) = E(V²⁺) − E(bulk) + μ + 2(E_v + E_F).

Raising μ makes oxygen more costly to store outside, so the vacancy costs more. Raising E_F makes the two electrons more costly to store, with the same effect. The slopes are +1 in μ and +2 in E_F.

**Q:** And an oxygen interstitial of charge −2e?

**A:** The atom comes from the reservoir, so n = +1. Two electrons come from the electron reservoir, so q = −2. Then

E_f(I²⁻) = E(I²⁻) − E(bulk) − μ − 2(E_v + E_F).

The slopes are −1 and −2. Each defect alone depends on its surroundings, but in opposite senses.

**Q:** Then add them, line by line.

**A:** Suppose that both defects exchange atoms with the same μ and electrons with the same Fermi level, in a crystal at one electrostatic potential. Suppose also that they are too far apart to interact. Then

E_f(V²⁺) + E_f(I²⁻)
= E(V²⁺) − E(bulk) + μ + 2(E_v + E_F)
 + E(I²⁻) − E(bulk) − μ − 2(E_v + E_F)
= E(V²⁺) + E(I²⁻) − 2E(bulk) + (μ − μ) + 2[(E_v + E_F) − (E_v + E_F)].

Both brackets vanish:

E_pair ≡ E_f(V²⁺) + E_f(I²⁻) = E(V²⁺) + E(I²⁻) − 2E(bulk).

The remaining three energies belong to cells with fixed numbers of atoms and electrons. They do not change when a reservoir is exchanged for another, so the sum is independent of μ and E_F.

**Q:** A charged cell has no unique energy. Shift the zero of the electrostatic potential and E(V²⁺) changes. Have you hidden an arbitrary constant?

**A:** Let the shift raise the energy of every electron by C. A cell of net charge qe then changes its energy by −qC. The vacancy cell changes by −2C and the interstitial cell by +2C, so E_pair is unchanged. Each single formation energy is safe too, because E_v rises by C and the term qE_v changes by +qC. This requires the same potential reference for all the cells.

**Q:** The algebra is short enough to make me suspicious. What is the physical process?

**A:** One oxide ion, O²⁻, leaves its lattice site and settles at a distant interstitial site. Follow the reservoirs: one atom is deposited and one withdrawn, two electrons are deposited and two withdrawn. They end as they began. The same final state could be made in a closed crystal that never touched them.

For distant defects the energy changes add, so a closed cell containing both has

E(V + I) = E(bulk) + [E(V²⁺) − E(bulk)] + [E(I²⁻) − E(bulk)].

Subtracting E(bulk) gives E(V + I) − E(bulk) = E_pair, with no reservoir in the calculation.

**Q:** That can be tested. Does a closed cell really agree?

**A:** Consider a ring of 60 cells, each with one metal and one oxygen orbital. Its electrons do not interact, so this tests the counting of atoms and electrons, not the chemistry of a real oxide. The band gap is 5.8 eV. The vacancy has a level 4.02 eV above the valence band top, and the interstitial has one at 1.10 eV. The two charged defects were first solved in separate rings and given reservoirs:

• μ = −3 eV, E_F = 2.0 eV: vacancy 1.553, interstitial 1.157, sum 2.710 eV
• μ = −4 eV, E_F = 2.0 eV: vacancy 0.553, interstitial 2.157, sum 2.710 eV
• μ = −4 eV, E_F = 2.8 eV: vacancy 2.153, interstitial 0.557, sum 2.710 eV

Between the first two lines only μ changes, by −1 eV, and the single energies move by −1 and +1 eV. Between the last two only E_F changes, by 0.8 eV, and they move by +1.6 and −1.6 eV.

A single neutral ring holding both defects was then solved without reservoirs. Its energy above the perfect ring was also 2.710 eV. No charges were assigned to the defects: in the ground state, the half of the ring around the vacancy had lost 2.000 electrons to the other half.

**Q:** Would it always choose those charges?

**A:** No. Define ε_V as the Fermi level at which the neutral and doubly positive vacancies cost the same. The neutral one has q = 0 and no slope in E_F; the charged one has slope 2. Therefore

E_f(V²⁺) − E_f(V⁰) = 2(E_F − ε_V).

Define ε_I in the same way for the interstitial. Its charged state has slope −2, so

E_f(I²⁻) − E_f(I⁰) = −2(E_F − ε_I).

Solve each line for the neutral energy and add:

E_f(V⁰) + E_f(I⁰)
= E_f(V²⁺) − 2(E_F − ε_V) + E_f(I²⁻) + 2(E_F − ε_I)
= E_pair + 2(ε_V − ε_I).

The charged pair is cheaper than the neutral pair if ε_I < ε_V: the two electrons then lower their energy by moving to the interstitial. If ε_I > ε_V, they stay at the vacancy.

In the ring the electrons do not interact, so adding two electrons to a defect level costs twice that level, and ε_V and ε_I are the levels themselves. The interstitial level was raised to 4.595 eV, above the vacancy level at 4.021 eV. The electron transfer vanished, and the neutral pair was cheaper by 2 × (4.595 − 4.021) = 1.148 eV, as the formula requires.

The identity for the charged pair survives this change, but it then describes a pair that is not the ground state. I have compared only neutral and doubly charged defects; in a real oxide the singly charged states must be checked as well.

**Q:** Does the cancellation work for any vacancy with any interstitial?

**A:** The atoms cancel if n_V + n_I = 0. The electrons cancel if q_V + q_I = 0. For general charges, the part of the sum that depends on the Fermi level is

(q_V + q_I)E_F.

A V²⁺ with an I⁻ leaves +E_F. A neutral vacancy with an I²⁻ leaves −2E_F. In both cases μ still cancels, since one oxygen atom leaves and one enters. Independence of μ and independence of E_F are two separate results.

**Q:** Put in numbers for a gate oxide. Do the half electronvolt and the five belong to the same material?

**A:** They can. I use rough typical values for hafnia, as inputs and not as measurements. Let μ now be measured from half the energy of an O₂ molecule; this moves a constant from μ into the intercepts. At μ = 0 and E_F = 0, take −0.8 eV for V²⁺ and 6.6 eV for I²⁻. Then

E_f(V²⁺) = −0.8 + μ + 2E_F,
E_f(I²⁻) = 6.6 − μ − 2E_F.

For the oxygen-rich limit, μ = 0, and E_F = 3.0 eV:

E_f(V²⁺) = −0.8 + 0 + 6.0 = 5.2 eV,
E_f(I²⁻) = 6.6 − 0 − 6.0 = 0.6 eV.

For oxygen-poor conditions take μ = −4.7 eV, roughly that of silicon in contact with silica, and hold E_F at 3.0 eV:

E_f(V²⁺) = −0.8 − 4.7 + 6.0 = 0.5 eV,
E_f(I²⁻) = 6.6 + 4.7 − 6.0 = 5.3 eV.

Now hold μ at −4.7 eV and raise E_F to 3.5 eV. The vacancy costs 1.5 eV and the interstitial 4.3 eV. In all three cases the sum is 5.8 eV.

So your two colleagues can both be right about the vacancy, if something else, such as dopants, holds E_F at 3.0 eV in both cases: 0.5 and 5.2 eV differ by the 4.7 eV change in μ. The upper figure is a low-temperature limit. In hot oxygen gas μ is lower: at 1300 K and 1 bar it is about −1.4 eV, and the vacancy then costs about 3.8 eV at the same E_F. In a neutral crystal with no dopants, E_F is not free: lowering μ favours V²⁺, whose charge must be balanced by electrons, so E_F rises and offsets part of the fall in the vacancy's cost. (That 5.8 eV is also the gap of the ring is a coincidence of the chosen inputs; the ring's pair energy was 2.7 eV.)

**Q:** A formation energy of −0.8 eV looks impossible.

**A:** It is an intercept at E_F = 0, not a proposed working condition. There the perfect crystal would be unstable against making charged vacancies. I take ε_I = 2.4 eV and ε_V = 3.6 eV, again as rough values, so the Fermi levels used above lie in the window where both defects prefer their double charge over neutrality. The neutral pair would cost 5.8 + 2 × (3.6 − 2.4) = 8.2 eV.

**Q:** What does a fixed sum tell me about numbers of defects?

**A:** Treat each possible site as independent and in equilibrium with the reservoirs. Relative to the perfect site, a defect has weight w = exp(−F/kT), where F is its formation free energy. The occupied fraction is w/(1 + w), which is close to w when w is small. For dilute defects, multiplying the two site fractions gives

x_V x_I = exp(−F_V/kT) exp(−F_I/kT) = exp[−(F_V + F_I)/kT].

The reservoir terms cancel in the free energies for the same reason as before. At a fixed temperature, a treatment that multiplies the V²⁺ fraction by ten therefore divides the I²⁻ fraction by ten, provided that equilibrium is reached. The product does depend on temperature.

At 1300 K, kT = 0.112 eV. Using 5.8 eV for the free energy gives exp(−5.8/0.112), or about 3 × 10⁻²³. This only illustrates the scale: an error of 0.1 eV changes it by a factor of exp(0.1/0.112) ≈ 2.4, and an error of 0.5 eV, quite possible with such rough inputs, by a factor of nearly 90.

**Q:** A working gate oxide has a voltage across it. You assumed one electrostatic potential.

**A:** Then the sum changes. Let φ_V and φ_I be the potentials at the two sites. Making the pair carries charge −2e from the vacancy site to the interstitial site, and the added energy is

ΔE = (−2e)(φ_I − φ_V) = 2e(φ_V − φ_I).

The pair costs more if the vacancy sits at the higher potential, because a positive charge is left there. In the ring, raising the vacancy side by 0.4 V raised the pair energy by 0.80 eV; lowering it by 0.4 V lowered the energy by 0.80 eV.

For an oxide field of 2 MV/cm, which is 0.2 V/nm, and sites 2 nm apart along the field, the potential difference is 0.4 V. The shift is again 0.8 eV, up or down according to the orientation of the pair.

Under bias the two electrodes also have different Fermi levels, so no single E_F describes the stack. The energy of moving the ion inside the oxide, E_pair + 2e(φ_V − φ_I), needs no E_F and remains defined.

**Q:** Opposite charges attract. How distant is "distant"?

**A:** For point charges q₁ and q₂ in a uniform linear dielectric of permittivity ε = ε₀ε_r, the interaction is the cross term of the field energy:

U = ε ∫ **E**₁·**E**₂ d³r.

Put q₁ at the origin and q₂ at **R**. Then **E**₁ points radially with size q₁/(4πεr²), and **E**₂ = −∇[q₂/(4πε|**r** − **R**|)]. The factor r² in the volume element cancels the 1/r² of **E**₁. Along any ray that does not pass through q₂, the remaining integral is

∫₀^∞ [−d/dr (1/|**r** − **R**|)] dr = 1/R − 0 = 1/R.

The single ray through q₂ carries no solid angle. Integrating over directions gives 4π/R, so

U = ε × q₁q₂/(4πε)² × 4π/R = q₁q₂/(4πεR).

With charges +2e and −2e,

U = −4e²/(4πε₀ε_r R).

Since e²/(4πε₀) = 1.44 eV nm, taking ε_r = 20 and R = 2 nm gives U = −4 × 1.44/(20 × 2) = −0.144 eV. It falls only as 1/R.

A second, shorter-ranged effect is electronic: the defect orbitals mix, and each defect alters the bonding around the other. The ring has no Coulomb interaction, so it shows only the net result of these changes: −0.053 eV with the interstitial attached to a metal atom beside the vacancy, and about −4 × 10⁻⁶ eV two cells further on. At atomic separations, neither the point-charge formula nor the distant sum should be trusted.

**Q:** The metal gate is close by as well. Does it not attract a charged defect?

**A:** It does. For an ideal flat metal at distance d, an image charge −q at distance 2d from the defect makes the metal surface an equipotential. The image potential grows in proportion to q as the defect is charged, so the energy is half the product of charge and final potential:

U_image = ½ q × (−q)/(4πε × 2d) = −q²/(16πεd).

For q = ±2e, ε_r = 20 and d = 0.5 nm this is −4 × 1.44/(4 × 20 × 0.5) = −0.144 eV. It equals the pair attraction here because 4d happens to equal R. This is the energy of one defect near one electrode; a full pair also needs the cross terms and the other electrode.

**Q:** And the anneal temperature?

**A:** It replaces energies by free energies. A classical oscillator of quantum ħω has partition function kT/ħω and free energy kT ln(ħω/kT). If the three vibrations of the moved ion soften from 50 to 40 meV, with its neighbours' vibrations held fixed, then

ΔF = 3kT ln(40/50) = 3 × 0.112 × (−0.223) = −0.075 eV.

Summing the quantum levels gives −0.076 eV, so the classical formula is good enough here. The shift changes the value of the sum but brings back neither μ nor E_F.

**Q:** Which of these should worry me in a real hafnia stack?

**A:** At the distances used here, mainly the field and the charge state. The gap and permittivity of hafnia are roughly 6 eV and 20, so the example lies in the right regime, but its defect energies vary with crystal phase, site and method of calculation. In an amorphous film each choice of two sites has its own E_pair. Against 5.8 eV, the 2 MV/cm field moves the sum by 0.8 eV, or 14%, for sites 2 nm apart along it, and by more for sites further apart, while the attraction, image and vibration estimates are each between 1% and 3%. Those three are examples, not upper bounds: at 1 nm the attraction is already 0.29 eV, or 5%, and the vibration estimate leaves out the neighbours of both defects.

If the Fermi level rises to 4.1 eV, above ε_V = 3.6 eV, a neutral vacancy is cheaper than V²⁺ by 2 × (4.1 − 3.6) = 1.0 eV. The cheaper combination, V⁰ with I²⁻, then costs 4.8 eV and varies as −2E_F. A quoted pair energy therefore needs its charge states, separation and potential difference stated; for the distant V²⁺ and I²⁻ at equal potential, it needs no gas pressure and no Fermi level. The remaining figures are in the numerical output below.

Computed results

```
TEST RING
number of cells: 60
band gap: 5.800 eV
vacancy gap level above band top: 4.021 eV
interstitial gap level above band top: 1.098 eV
mu -3.0 eV, E_F 2.0 eV: vacancy 1.5533, interstitial 1.1571, sum 2.7103 eV
mu -4.0 eV, E_F 2.0 eV: vacancy 0.5533, interstitial 2.1571, sum 2.7103 eV
mu -4.0 eV, E_F 2.8 eV: vacancy 2.1533, interstitial 0.5571, sum 2.7103 eV
closed neutral cell with both defects: 2.7103 eV
electron change in vacancy half of ring: -2.0000
raised interstitial gap level: 4.595 eV
electron change with raised level: 0.0000
neutral pair then cheaper by: 1.148 eV
pair energy minus distant sum, 0 cells apart: -5.3e-02 eV
pair energy minus distant sum, 2 cells apart: -3.7e-06 eV
pair energy minus distant sum, 29 cells apart: -4.3e-14 eV
vacancy-side potential +0.4 V: pair energy shift +0.8000 eV
vacancy-side potential -0.4 V: pair energy shift -0.8000 eV
HAFNIA EXAMPLE (rough typical inputs)
vacancy energy at mu=0, E_F=0: -0.8 eV
interstitial energy at mu=0, E_F=0: 6.6 eV
vacancy (2+/0) level: 3.6 eV
interstitial (0/2-) level: 2.4 eV
O-rich: mu 0.0, E_F 3.0, vacancy 5.2, interstitial 0.6, sum 5.8 eV
O-poor: mu -4.7, E_F 3.0, vacancy 0.5, interstitial 5.3, sum 5.8 eV
O-poor, higher E_F: mu -4.7, E_F 3.5, vacancy 1.5, interstitial 4.3, sum 5.8 eV
NEGLECTED EFFECTS
relative permittivity: 20
defect separation: 2.0 nm
oxide field: 2.0 MV/cm
potential difference between sites: 0.40 V
field shift of pair energy, either sign: 0.80 eV
Coulomb attraction of pair: -0.144 eV
single-defect distance from metal gate: 0.5 nm
single-defect image energy: -0.144 eV
anneal temperature: 1300 K
thermal energy kT: 0.1120 eV
lattice and interstitial vibration quanta: 0.050, 0.040 eV
vibrational shift, quantum levels: -0.076 eV
vibrational shift, classical formula: -0.075 eV
higher Fermi level considered: 4.1 eV
neutral vacancy then cheaper by: 1.0 eV
```
